# Where alternating source and mask optimization stops for a worst-edge objective: a program that tests the result

```python
# Result under test: for F(s,m) = max_i |e_i(s,m)|, with every signed edge error
# e_i increasing in both variables, exact alternating minimization stops after
# one half-step on the curve max(e)+min(e)=0, although a simultaneous change of
# s and m can still lower F.
# s: fraction of source power in an x-dipole (the rest is in a central pole)
# m: common change of mask opening, nm at wafer scale
# e_i: printed minus wanted position of the right edge of a space, nm
# Mask: openings of amplitude 1 in a background of amplitude -t.
# Image: Abbe/Hopkins sum over source points; resist: constant threshold.
import numpy as np
from math import cos, sin, pi, sqrt, log
from scipy.optimize import brentq, minimize_scalar

WAVELENGTH, NA, N_WATER, N_RESIST = 193.4, 1.35, 1.44, 1.70
THRESHOLD, BACKGROUND = 0.25, sqrt(0.06)
POLE_SHIFT, POLE_RADIUS = 0.8, 0.1
PITCH_A, PITCH_B, PITCH_C = 90.0, 180.0, 120.0
ORDERS = np.arange(-4, 5)
DISC = [(POLE_RADIUS * i / 2, POLE_RADIUS * j / 2)
        for i in range(-2, 3) for j in range(-2, 3) if i * i + j * j <= 4]
CENTRE = DISC
DIPOLE = [(sign * POLE_SHIFT + x, y) for sign in (-1, 1) for x, y in DISC]


def hopkins(pitch, points, defocus=0.0, tm_share=0.0):
    """Mutual transmission of pairs of mask orders, averaged over the source."""
    total = np.zeros((len(ORDERS), len(ORDERS)), complex)
    for fx, fy in points:
        gx = fx + ORDERS * WAVELENGTH / (NA * pitch)
        rho2 = gx**2 + fy**2
        axial = np.sqrt(np.maximum(N_WATER**2 - NA**2 * rho2, 0.0))
        pupil = (rho2 <= 1) * np.exp(2j * pi * defocus * axial / WAVELENGTH)
        angle = np.arcsin(np.clip(NA * gx / N_RESIST, -1, 1))
        overlap = np.cos(angle[:, None] - angle[None, :])
        total += np.outer(pupil, pupil.conj()) * (1 - tm_share + tm_share * overlap)
    return total / len(points)


def mask_orders(pitch, m, layer=0.0):
    fill = (pitch / 2 + m) / pitch
    a = (1 + BACKGROUND) * fill * np.sinc(ORDERS * fill) + 0j
    a[ORDERS == 0] -= BACKGROUND
    return a + 2j * layer / pitch * np.cos(pi * ORDERS * fill)


class Imaging:
    def __init__(self, pitches, blur=0.0, flare=0.0, layer=0.0, **optics):
        self.pitches, self.blur, self.flare, self.layer = pitches, blur, flare, layer
        self.on = [hopkins(p, CENTRE, **optics) for p in pitches]
        self.off = [hopkins(p, DIPOLE, **optics) for p in pitches]

    def harmonics(self, i, s, m):
        """Coefficients c_k of I = sum c_k cos(2 pi k x / pitch)."""
        p = self.pitches[i]
        a = mask_orders(p, m, self.layer)
        pairs = np.outer(a, a.conj()) * ((1 - s) * self.on[i] + s * self.off[i])
        c = [float(np.trace(pairs, offset=-k).real) for k in range(5)]
        for k in range(1, 5):
            c[k] *= 2 * np.exp(-2 * (pi * k * self.blur / p)**2) * (1 - self.flare)
        return [float(v) for v in c]

    def edge(self, i, s, m):
        c, p = self.harmonics(i, s, m), self.pitches[i]

        def excess(theta):
            return sum(v * cos(k * theta) for k, v in enumerate(c)) - THRESHOLD
        if excess(0.0) <= 0:
            return 0.0          # the space does not print
        if excess(pi) >= 0:
            return p / 2        # the line does not print
        return brentq(excess, 0.0, pi, xtol=1e-14, rtol=1e-15) * p / (2 * pi)

    def errors(self, s, m):
        return np.array([self.edge(i, s, m) - p / 4
                         for i, p in enumerate(self.pitches)])

    def worst(self, s, m):
        return float(np.max(np.abs(self.errors(s, m))))

    def log_slope(self, i, s, m):
        """Normalized image log slope: target width times |dI/dx| / I."""
        p, c = self.pitches[i], self.harmonics(i, s, m)
        th = 2 * pi * self.edge(i, s, m) / p
        slope = sum(v * k * sin(k * th) for k, v in enumerate(c)) * 2 * pi / p
        return p / 2 * abs(slope) / THRESHOLD

    def balanced_mask(self, s):
        def balance(m):
            e = self.errors(s, m)
            return e.max() + e.min()
        return brentq(balance, -9.0, 12.0, xtol=1e-12)

    def joint_solution(self):
        def difference(s):
            e = self.errors(s, self.balanced_mask(s))
            return e[0] - e[1]
        s = brentq(difference, 0.3, 0.95, xtol=1e-12)
        return s, self.balanced_mask(s)


def line_minimum(fun, low, high, count=241):
    """Brute scan of the whole range, then refinement in the best cell."""
    x = np.linspace(low, high, count)
    i = int(np.argmin([fun(v) for v in x]))
    box = (x[max(i - 1, 0)], x[min(i + 1, count - 1)])
    return minimize_scalar(fun, bounds=box, method="bounded",
                           options={"xatol": 1e-10}).x


def jacobian(model, s, m, hs=1e-5, hm=1e-4):
    ds = (model.errors(s + hs, m) - model.errors(s - hs, m)) / (2 * hs)
    dm = (model.errors(s, m + hm) - model.errors(s, m - hm)) / (2 * hm)
    return np.column_stack([ds, dm])


model = Imaging([PITCH_A, PITCH_B])

# Image from a sampled mask and explicit fields, against the harmonic form.
x = (np.arange(1800) + 0.5) * 0.1 - 90.0
sampled = np.where(np.abs(x) < 48.0, 1.0, -BACKGROUND)
waves = np.exp(2j * pi * np.outer(ORDERS, x) / PITCH_B)
amplitudes = waves.conj() @ sampled / len(x)
direct = np.zeros(len(x))
for points, power in ((CENTRE, 0.7), (DIPOLE, 0.3)):
    for fx, fy in points:
        passed = (fx + ORDERS * WAVELENGTH / (NA * PITCH_B))**2 + fy**2 <= 1
        direct += power / len(points) * np.abs((amplitudes * passed) @ waves)**2
series = sum(v * np.cos(2 * pi * k * x / PITCH_B)
             for k, v in enumerate(model.harmonics(1, 0.3, 6.0)))
assert np.max(np.abs(direct - series)) < 1e-4

# Alternation by brute one-variable minimization, mask first.
s_start = 0.3
m_stall = line_minimum(lambda v: model.worst(s_start, v), -12, 12)
s_again = line_minimum(lambda v: model.worst(v, m_stall), 0.05, 1.0)
m_again = line_minimum(lambda v: model.worst(s_again, v), -12, 12)
assert abs(m_stall - model.balanced_mask(s_start)) < 1e-5
assert abs(s_again - s_start) < 1e-5 and abs(m_again - m_stall) < 1e-4
e_stall = model.errors(s_start, m_stall)
F_stall = model.worst(s_start, m_stall)
assert F_stall > 0.1 and abs(e_stall.sum()) < 1e-5

# The other order of steps also stops after one half-step.
s_first = line_minimum(lambda v: model.worst(v, 4.0), 0.05, 1.0)
m_after = line_minimum(lambda v: model.worst(s_first, v), -12, 12)
assert abs(m_after - 4.0) < 1e-4 and model.worst(s_first, 4.0) > 0.1

# Monotone response over the ranges around the stall, where both patterns print.
for values in ([model.errors(v, m_stall) for v in np.linspace(0.2, 1.0, 33)],
               [model.errors(s_start, v) for v in np.linspace(2.0, 9.0, 33)]):
    assert np.all(np.diff(np.array(values), axis=0) > 0)

# Few-beam formulas against the finite-pole source.
a = mask_orders(PITCH_A, m_stall).real[4:]
cosine = (THRESHOLD - a[0]**2 - s_start * a[1]**2) / (2 * s_start * a[0] * a[1])
assert abs(np.arccos(cosine) * PITCH_A / (2 * pi) - model.edge(0, s_start, m_stall)) < 1e-8
b = mask_orders(PITCH_B, m_stall).real[4:]
phase = np.exp(2j * pi * model.edge(1, s_start, m_stall) / PITCH_B)
few_beam = (s_start * abs(b[0] + b[1] * phase + b[2] * phase**2)**2
            + (1 - s_start) * (b[0] + 2 * b[1] * phase.real)**2)
assert abs(few_beam - THRESHOLD) < 1e-8

# A simultaneous move lowers F, each part of it alone raises F.
J_stall = jacobian(model, s_start, m_stall)
direction = -np.linalg.solve(J_stall, e_stall)
small = 1e-3
drop = F_stall - model.worst(s_start + small * direction[0], m_stall + small * direction[1])
assert abs(drop / (small * F_stall) - 1) < 0.05
ds, dm = 0.05 * direction
F_source = model.worst(s_start + ds, m_stall)
F_mask = model.worst(s_start, m_stall + dm)
F_both = model.worst(s_start + ds, m_stall + dm)
assert F_both < F_stall < min(F_source, F_mask)

# Joint solution and its sensitivity determinant against closed forms.
s_joint, m_joint = model.joint_solution()
a0, a1 = (1 - BACKGROUND) / 2, (1 + BACKGROUND) / pi
s_formula = (THRESHOLD - a0**2) / a1**2
assert abs(s_joint - s_formula) < 1e-6 and abs(m_joint) < 1e-5
assert model.worst(s_joint, m_joint) < 1e-6
J = jacobian(model, s_formula, 0.0)
det_formula = -PITCH_A * a1 * (1 - s_formula) / (8 * pi * a0 * s_formula * (2 - s_formula))
assert abs(np.linalg.det(J) / det_formula - 1) < 1e-4
for s, m in ((s_start, m_stall), (s_joint, m_joint)):
    c = model.harmonics(1, s, m)
    dark = [sum(v * cos(k * t) for k, v in enumerate(c)) for t in np.linspace(2.0, pi, 60)]
    assert max(dark) < THRESHOLD      # no extra space prints inside the line

# Several starts: a whole curve of stalls.
curve = []
for s in (0.3, 0.45, 0.6, 0.9):
    m = line_minimum(lambda v: model.worst(s, v), -12, 12)
    assert abs(line_minimum(lambda v: model.worst(v, m), 0.05, 1.0) - s) < 1e-4
    curve.append((s, m, model.worst(s, m)))

# Three edges: same stall mechanism, same joint solution.
three = Imaging([PITCH_A, PITCH_B, PITCH_C])
m_three = line_minimum(lambda v: three.worst(s_start, v), -12, 12)
s_three = line_minimum(lambda v: three.worst(v, m_three), 0.05, 1.0)
F_three = three.worst(s_start, m_three)
assert abs(s_three - s_start) < 1e-5 and F_three > 0.1
assert three.worst(s_formula, 0.0) < 1e-8


# Smooth surrogate: the stall is left, and the local rate follows the columns of J.
def squares(s, m):
    return float(np.sum(model.errors(s, m)**2))


m_smooth = line_minimum(lambda v: squares(s_start, v), -12, 12)
s_smooth = line_minimum(lambda v: squares(v, m_smooth), 0.05, 1.0)
assert squares(s_smooth, m_smooth) < squares(s_start, m_stall) - 1e-4
assert abs(s_smooth - s_start) > 1e-4
rate_formula = (J[:, 0] @ J[:, 1])**2 / ((J[:, 0] @ J[:, 0]) * (J[:, 1] @ J[:, 1]))
s_now, history = s_formula + 0.002, []
for sweep in range(21):
    m_now = minimize_scalar(lambda v: squares(s_now, v), bounds=(-0.5, 0.5),
                            method="bounded", options={"xatol": 1e-11}).x
    s_now = minimize_scalar(lambda v: squares(v, m_now),
                            bounds=(s_formula - 0.02, s_formula + 0.02),
                            method="bounded", options={"xatol": 1e-11}).x
    history.append(s_now - s_formula)
rate_measured = (history[-1] / history[0])**(1 / 20)
# Ten percent allows for curvature at the finite starting distance.
assert abs((1 - rate_measured) / (1 - rate_formula) - 1) < 0.10


# A smooth function can also trap alternation, at a saddle.
def saddle(u, v):
    return u * u + v * v - 3 * u * v


assert line_minimum(lambda u: saddle(u, 0.0), -1, 1.1)**2 < 1e-12
assert line_minimum(lambda v: saddle(0.0, v), -1, 1.1)**2 < 1e-12
assert saddle(0.1, 0.1) < saddle(0.0, 0.0)

# Neglected effects, one at a time.
effects = [("defocus 30 nm", dict(defocus=30.0)),
           ("resist blur 5 nm", dict(blur=5.0)),
           ("other polarization 5 %", dict(tm_share=0.05)),
           ("local flare 2 %", dict(flare=0.02)),
           ("mask edge layer 2.5 nm", dict(layer=2.5))]
table = []
for name, options in effects:
    changed = Imaging([PITCH_A, PITCH_B], **options)
    m = changed.balanced_mask(s_start)
    F = changed.worst(s_start, m)
    sj, mj = changed.joint_solution()
    assert changed.worst(sj, mj) < 1e-6 and F > 0.1
    assert min(changed.worst(s_start + h, m) for h in (-0.01, 0.01)) > F
    assert min(changed.worst(s_start, m + h) for h in (-0.1, 0.1)) > F
    step = -0.01 * np.linalg.solve(jacobian(changed, s_start, m), changed.errors(s_start, m))
    assert changed.worst(s_start + step[0], m + step[1]) < F
    table.append((name, F, sj, mj))

print(f"wavelength {WAVELENGTH} nm, NA {NA}, threshold {THRESHOLD} of clear field")
print(f"pitches A, B, C: {PITCH_A:.0f}, {PITCH_B:.0f}, {PITCH_C:.0f} nm")
print(f"pole shift {POLE_SHIFT}, pole radius {POLE_RADIUS} (pupil units)")
print(f"background amplitude t = {BACKGROUND:.4f}")
print(f"order amplitudes at m=0: a0 = {a0:.4f}, a1 = {a1:.4f}")
for label, p in (("A", PITCH_A), ("B", PITCH_B), ("C", PITCH_C)):
    print(f"order spacing {label}: {WAVELENGTH / (NA * p):.4f} pupil units")
print(f"start: dipole fraction s = {s_start:.3f}")
print(f"after mask step: m = {m_stall:.4f} nm")
print(f"after source step: s = {s_again:.6f}")
print(f"after second mask step: m = {m_again:.4f} nm")
print(f"stall errors: eA = {e_stall[0]:+.4f} nm, eB = {e_stall[1]:+.4f} nm")
print(f"stall worst error F = {F_stall:.4f} nm")
print(f"stall de/ds: A {J_stall[0, 0]:.3f}, B {J_stall[1, 0]:.3f} nm per unit s")
print(f"stall de/dm: A {J_stall[0, 1]:.4f}, B {J_stall[1, 1]:.4f} nm/nm")
print(f"stall det J = {np.linalg.det(J_stall):.4f} nm per unit s")
print(f"full joint direction: ds = {direction[0]:+.4f}, dm = {direction[1]:+.4f} nm")
print(f"trial move (5 %): ds = {ds:+.5f}, dm = {dm:+.5f} nm")
print(f"F, source moved alone: {F_source:.4f} nm")
print(f"F, mask moved alone: {F_mask:.4f} nm")
print(f"F, both moved: {F_both:.4f} nm")
print(f"joint solution: s = {s_joint:.5f}, |m| = {abs(m_joint):.5f} nm")
print(f"joint solution from formula: s = {s_formula:.5f}")
print(f"joint worst error below 1e-6 nm: {model.worst(s_joint, m_joint) < 1e-6}")
print(f"joint det J: numeric {np.linalg.det(J):.4f}, formula {det_formula:.4f} nm per unit s")
for i, label in enumerate("AB"):
    print(f"log slope {label}: stall {model.log_slope(i, s_start, m_stall):.3f}, "
          f"joint {model.log_slope(i, s_joint, m_joint):.3f}")
for s, m, F in curve:
    print(f"stall curve: s = {s:.2f}, m = {m:+.3f} nm, F = {F:.4f} nm")
print(f"source-first start m = 4 nm: s = {s_first:.4f}, F = {model.worst(s_first, 4.0):.4f} nm")
print(f"three edges: stall m = {m_three:.4f} nm, F = {F_three:.4f} nm")
print(f"least squares, first sweep: s = {s_smooth:.5f}, m = {m_smooth:.4f} nm")
print(f"error factor per sweep near the joint solution: measured {rate_measured:.5f}, formula {rate_formula:.5f}")
print(f"sweeps to halve the error near the joint solution: {log(2) / -log(rate_formula):.1f}")
for name, F, sj, mj in table:
    print(f"{name}: stall F = {F:.3f} nm; joint s = {sj:.3f}, m = {mj + 0.0:.3f} nm")
print("tests ok")
```

Running it gives:

```
wavelength 193.4 nm, NA 1.35, threshold 0.25 of clear field
pitches A, B, C: 90, 180, 120 nm
pole shift 0.8, pole radius 0.1 (pupil units)
background amplitude t = 0.2449
order amplitudes at m=0: a0 = 0.3775, a1 = 0.3963
order spacing A: 1.5918 pupil units
order spacing B: 0.7959 pupil units
order spacing C: 1.1938 pupil units
start: dipole fraction s = 0.300
after mask step: m = 5.9514 nm
after source step: s = 0.300000
after second mask step: m = 5.9514 nm
stall errors: eA = +0.8801 nm, eB = -0.8801 nm
stall worst error F = 0.8801 nm
stall de/ds: A 17.231, B 8.916 nm per unit s
stall de/dm: A 1.5974, B 0.3904 nm/nm
stall det J = -7.5166 nm per unit s
full joint direction: ds = +0.2327, dm = -3.0615 nm
trial move (5 %): ds = +0.01164, dm = -0.15308 nm
F, source moved alone: 1.0732 nm
F, mask moved alone: 0.9398 nm
F, both moved: 0.8386 nm
joint solution: s = 0.68439, |m| = 0.00000 nm
joint solution from formula: s = 0.68439
joint worst error below 1e-6 nm: True
joint det J: numeric -1.3176, formula -1.3176 nm per unit s
log slope A: stall 1.342, joint 2.573
log slope B: stall 7.246, joint 4.947
stall curve: s = 0.30, m = +5.951 nm, F = 0.8801 nm
stall curve: s = 0.45, m = +3.786 nm, F = 0.4011 nm
stall curve: s = 0.60, m = +1.382 nm, F = 0.1012 nm
stall curve: s = 0.90, m = -3.445 nm, F = 0.1153 nm
source-first start m = 4 nm: s = 0.4361, F = 0.4377 nm
three edges: stall m = 6.3119 nm, F = 1.4547 nm
least squares, first sweep: s = 0.31083, m = 5.5579 nm
error factor per sweep near the joint solution: measured 0.99278, formula 0.99268
sweeps to halve the error near the joint solution: 94.3
defocus 30 nm: stall F = 0.857 nm; joint s = 0.636, m = 0.719 nm
resist blur 5 nm: stall F = 0.392 nm; joint s = 0.457, m = 3.312 nm
other polarization 5 %: stall F = 0.554 nm; joint s = 0.528, m = 2.311 nm
local flare 2 %: stall F = 0.728 nm; joint s = 0.605, m = 1.185 nm
mask edge layer 2.5 nm: stall F = 0.906 nm; joint s = 0.694, m = -0.437 nm
tests ok
```
